\section*{Chemical potential drop at the pyramid–dome transition of strained islands}

\section{Result}

Let two shapes of a coherently strained island, a shallow pyramid ($P$) and a steeper dome ($D$), have the energies
\begin{equation}
E_i(V)=-A_iV+B_iV^{2/3},\qquad i=P,D, \label{energy}
\end{equation}
where $V$ is the island volume. The zero of energy is the same volume of material held in the strained wetting layer. The coefficient $A_i$ is the elastic energy released per unit volume, and $B_i$ measures the surface energy added by the island. The chemical potential per unit volume is $\mu_i=dE_i/dV$; multiplied by the atomic volume $\Omega$ it becomes an energy per atom. Differences are dome minus pyramid: $\Delta A=A_D-A_P$, $\Delta B=B_D-B_P$.

\paragraph{Theorem.} Assume that $A_i$ and $B_i$ do not depend on $V$, that both shapes have the same composition and wetting layer, and that $\Delta A>0$ and $\Delta B>0$.

(a) The two energies are equal at one positive volume,
\begin{equation}
V^*=\left(\frac{\Delta B}{\Delta A}\right)^3, \label{vstar}
\end{equation}
and the dome has the lower energy for $V>V^*$.

(b) At this volume
\begin{equation}
\mu_D(V^*)-\mu_P(V^*)=-\frac{\Delta B}{3V^{*1/3}}=-\frac{\Delta A}{3}. \label{drop}
\end{equation}

(c) If also $B_P>0$, then $B_D>0$, and every dome with $V\ge V^*$ has a lower chemical potential than every pyramid with $V\le V^*$. Transfer of a small volume from such a pyramid to such a dome lowers the energy.

Part (c) is the sense in which domes can grow by consuming pyramids. It gives the direction of exchange between two islands. Whether the exchange takes place also depends on atomic mobility and on the deposition flux. No quantum constant enters the algebra, so it reads the same in atomic units as in any other consistent units.

\section{Where the two terms come from}

The theorem needs the form \eqref{energy} alone. The two lemmas derive that form for square pyramids and supply the coefficients of the example.

\paragraph{Lemma 1 (surface term).} A square pyramid of facet slope $s$, facet energy $\gamma_f$ and wetting-layer surface energy $\gamma_0$ has the surface energy $BV^{2/3}$ with
\begin{equation}
B=\left(\frac6s\right)^{2/3}\left(\gamma_f\sqrt{1+s^2}-\gamma_0\right). \label{B}
\end{equation}

\emph{Proof.} Let the base edge be $L$. The apex lies at height $sL/2$, because the facet rises with slope $s$ over the distance $L/2$. Therefore
\begin{equation}
V=\frac13L^2\,\frac{sL}{2}=\frac{sL^3}{6},\qquad L^2=\left(\frac{6V}{s}\right)^{2/3}. \label{volume}
\end{equation}
The facets project onto the base, so their total area is $L^2\sqrt{1+s^2}$. They replace an area $L^2$ of wetting-layer surface. The added energy is $L^2(\gamma_f\sqrt{1+s^2}-\gamma_0)$, and insertion of $L^2$ gives \eqref{B}. Edge energies are left out.

The coefficient can be negative if the facet energy is sufficiently below $\gamma_0$. The positivity required in part (c) is therefore a separate condition.

\paragraph{Lemma 2 (elastic term).} For small slopes, on an isotropic half-space with the elastic constants of the island, the elastic energy is $-AV$ with
\begin{equation}
A=w_0(1+\nu)\kappa s,\qquad w_0=\sigma\varepsilon,\qquad \sigma=\frac{Y\varepsilon}{1-\nu}. \label{A}
\end{equation}
Here $\varepsilon$ is the magnitude of the misfit strain, $Y$ Young's modulus, $\nu$ Poisson's ratio, $\sigma$ the biaxial misfit stress and $w_0$ the strain-energy density of the flat film. The island is a square pyramid of slope $s$, for which $\kappa$ is a pure number, independent of size and slope.

\emph{Proof.} Let $h(\mathbf r)$ be the island height. The force balance of a film column gives the tangential force per area on the substrate, $\mathbf f=\sigma\nabla h$. For a compressed film the sign of $\mathbf f$ is reversed; the energy is quadratic in $\mathbf f$ and does not change.

The substrate surface moves by $u_i=\int \mathcal G_{ij}f_j\,d^2r'$. This stores the energy $\frac12\int\mathbf f\cdot\mathbf u\,d^2r$ in the substrate. To leading order in slope the film energy changes by
\begin{equation}
\int h\sigma\,\nabla\cdot\mathbf u\,d^2r=-\int\sigma\nabla h\cdot\mathbf u\,d^2r=-\int\mathbf f\cdot\mathbf u\,d^2r,
\end{equation}
where the boundary term vanishes because $h=0$ outside the island. The sum is
\begin{equation}
E_{\rm el}=-\frac12\int\!\!\int f_i(\mathbf r)\mathcal G_{ij}(\mathbf r-\mathbf r')f_j(\mathbf r')\,d^2r\,d^2r'. \label{green}
\end{equation}
With the shear modulus $G=Y/[2(1+\nu)]$, the surface Green tensor for tangential forces is
\begin{equation}
\mathcal G_{ij}=\frac1{2\pi G}\left[(1-\nu)\frac{\delta_{ij}}r+\nu\frac{x_ix_j}{r^3}\right].
\end{equation}
To transform it, write $x_ix_j/r^3=\delta_{ij}/r-\partial_i\partial_jr$. In two dimensions $1/r$ transforms to $2\pi/q$. Since $\nabla^2r=1/r$, the transform of $r$ is $-2\pi/q^3$, and that of $\partial_i\partial_jr$ is $2\pi q_iq_j/q^3$. Consequently
\begin{equation}
\mathcal G_{ij}(\mathbf q)=\frac1{Gq}\left(\delta_{ij}-\nu\frac{q_iq_j}{q^2}\right).
\end{equation}
The force transforms to $i\sigma\mathbf q h_{\mathbf q}$, which is parallel to $\mathbf q$, so the bracket reduces to $1-\nu$:
\begin{equation}
E_{\rm el}=-\frac{\sigma^2(1-\nu)}{2G}\int\frac{d^2q}{(2\pi)^2}\,q|h_{\mathbf q}|^2 .
\end{equation}
The definitions of $\sigma$ and $G$ give $\sigma(1-\nu)/(2G)=\varepsilon(1+\nu)$. The prefactor is thus $-w_0(1+\nu)$.

Now write $h(\mathbf r)=sL\,\eta(\mathbf r/L)$ with a fixed function $\eta$. Then $h_{\mathbf q}=sL^3\hat\eta(\mathbf qL)$. With $\mathbf k=\mathbf qL$, the measure and the factor $q$ together contribute $L^{-3}$, and
\begin{equation}
\int\frac{d^2q}{(2\pi)^2}q|h_{\mathbf q}|^2=s^2L^3\int\frac{d^2k}{(2\pi)^2}k|\hat\eta|^2=\kappa sV,
\end{equation}
where \eqref{volume} was used as $sL^3=6V$, so that $\kappa=6\int k|\hat\eta|^2d^2k/(2\pi)^2$. This proves \eqref{A}.

For the square pyramid the Fourier integral, evaluated on a grid, gives $\kappa=0.994$, which is about 0.2 per cent high; the converged value is $0.9922$. As a test, the energy \eqref{green} was also summed in real space for a base of 40 nm and a slope of 0.2. Extrapolated from 24 and 48 cells per edge, it was 0.998 times the Fourier value.

\section{Proof of the theorem}

\paragraph{Part (a).} Subtract the two energies:
\begin{equation}
E_D-E_P=-\Delta A\,V+\Delta B\,V^{2/3}=V^{2/3}\left(\Delta B-\Delta A\,V^{1/3}\right).
\end{equation}
For $V>0$ the prefactor is positive. The bracket decreases with $V$ and vanishes once, at $V^{1/3}=\Delta B/\Delta A$. It is negative for larger volumes, where the dome is favoured.

\paragraph{Part (b).} Differentiation of \eqref{energy} gives
\begin{equation}
\mu_i=-A_i+\frac23B_iV^{-1/3}. \label{mu}
\end{equation}
At $V^*$, equation \eqref{vstar} reads $\Delta A=\Delta B\,V^{*-1/3}$. Hence
\begin{align}
\mu_D-\mu_P&=-\Delta A+\frac23\Delta B\,V^{*-1/3}\\
&=\left(-1+\frac23\right)\Delta B\,V^{*-1/3}=-\frac13\Delta B\,V^{*-1/3}.
\end{align}
Replacing $\Delta B\,V^{*-1/3}$ by $\Delta A$ gives the second form in \eqref{drop}.

The factor one third has a simple meaning. At $V^*$ the extra surface energy of the dome cancels its extra elastic gain. When volume is added, the elastic gain grows in proportion to $V$, but the surface cost grows as $V^{2/3}$. The marginal surface cost is two thirds of the average cost, which leaves one third of the elastic advantage. The lower envelope of the two energies is continuous at $V^*$, while its derivative jumps downward.

\paragraph{Part (c).} Since $\Delta B>0$, $B_P>0$ implies $B_D>0$. Equation \eqref{mu} gives
\begin{equation}
\frac{d\mu_i}{dV}=-\frac29B_iV^{-4/3}<0 .
\end{equation}
For $V_D\ge V^*$ and $V_P\le V^*$ it follows that
\begin{equation}
\mu_D(V_D)\le\mu_D(V^*)<\mu_P(V^*)\le\mu_P(V_P).
\end{equation}
Moving $dV>0$ from the pyramid to the dome changes the total energy by $[\mu_D(V_D)-\mu_P(V_P)]\,dV<0$, which completes the proof.

\section{Other volumes and failure of the ordering}

\paragraph{Early and late conversion.} At equal volumes $V=\lambda V^*$, equation \eqref{mu} gives
\begin{equation}
\mu_D-\mu_P=-\Delta A\left(1-\frac23\lambda^{-1/3}\right). \label{lambda}
\end{equation}
This vanishes at $\lambda=(2/3)^3=8/27$. Below that volume the dome has the higher chemical potential and loses material to a pyramid of equal size. Between $8V^*/27$ and $V^*$ the dome has the higher total energy but the lower chemical potential, so it can take material from an equal pyramid although its own shape is not yet the favoured one.

If a barrier delays conversion beyond $V^*$, the drop exceeds $\Delta A/3$; for $\lambda\to\infty$ it tends to $\Delta A$. The theorem compares energies and does not provide a path or a rate for the change of shape.

\paragraph{Pyramids larger than $V^*$.} With $B_P>0$, $\mu_P>-A_P$ at every finite volume. A dome at $V^*$ lies below pyramids of all sizes if $\mu_D(V^*)\le-A_P$. By \eqref{mu} and \eqref{vstar} this means $\Delta A\ge\frac23B_D\Delta A/\Delta B$, or $B_P\le B_D/3$. The example below satisfies this stronger condition, though narrowly: with its other parameters fixed, the condition fails if the shallow-facet energy exceeds 6.10 eV/nm$^2$.

\paragraph{Negative pyramid coefficient.} Parts (a) and (b) survive if $B_P<0$, but $\mu_P$ then falls as the pyramid shrinks, and the ordering in (c) can fail. With the shallow-facet energy lowered to 5.8 eV/nm$^2$ and the other parameters of the example unchanged, $B_P=-0.822$ eV/nm$^2$. A pyramid of 10 nm$^3$ then has $\mu=-0.585$ eV/nm$^3$, below the value $-0.514$ eV/nm$^3$ of the dome at the new $V^*$.

\section{Exchange through an adatom sea}

Let islands of fixed shape exchange atoms through a common adatom sea, with equal attachment coefficient $k$:
\begin{equation}
\frac{dV_i}{dt}=k(\mu_{\rm sea}-\mu_i). \label{rate}
\end{equation}
Without deposition, and with negligible storage in the sea, $\sum_idV_i/dt=0$. Thus $\mu_{\rm sea}$ equals the mean $\bar\mu$ of the island values. The energy obeys
\begin{equation}
\frac{dE}{dt}=\sum_i\mu_i\frac{dV_i}{dt}=-k\sum_i(\mu_i-\bar\mu)^2\le0,
\end{equation}
because $\sum_i\bar\mu(\bar\mu-\mu_i)=0$ may be subtracted from the sum. For one pyramid and one dome the dome grows at the rate $k(\mu_P-\mu_D)/2$. In a larger population a pyramid shrinks when its $\mu_P$ exceeds $\bar\mu$; a large pyramid may gain from small ones if this condition is not met.

A deposition flux can raise $\mu_{\rm sea}$ above all island values. Pyramids and domes then both grow. By \eqref{rate}, a dome at $V^*$ still grows faster than a pyramid at $V^*$, by $k\Delta A/3$, but it does not consume it.

\section{Worked example}

The parameters are round values in the regime of Ge islands on Si(001): $\varepsilon=0.04$, $Y=100$ GPa (624.2 eV/nm$^3$), $\nu=0.25$ and $T=900$ K. The substrate is given the elastic constants of the island; a stiffer, Si-like substrate would scale $A_i$ by about 0.76 in the linear theory, which raises $V^*$ by a factor of about 2.3 and lowers the drop to about 0.11 eV/nm$^3$. The surface energies are 6.0 eV/nm$^2$ for the wetting layer and the shallow facets, and 6.5 eV/nm$^2$ for the steep facets. The pyramid has the \{105\} slope, 0.2. The dome is replaced by a square pyramid of \{113\} slope, 0.4714.

Equation \eqref{A} gives $\sigma=624.2\times0.04/0.75=33.29$ eV/nm$^3$ and $w_0=1.3315$ eV/nm$^3$. Then
\begin{align}
A_P&=1.3315\times1.25\times0.9942\times0.2=0.331\ {\rm eV/nm^3},\\
A_D&=1.3315\times1.25\times0.9942\times0.4714=0.780\ {\rm eV/nm^3}.
\end{align}
Equation \eqref{B} gives $B_P=1.147$ and $B_D=6.465$ eV/nm$^2$. The differences are $\Delta A=0.4491$ eV/nm$^3$ and $\Delta B=5.318$ eV/nm$^2$, so that
\begin{align}
V^{*1/3}&=\frac{5.318}{0.4491}=11.84\ {\rm nm},\qquad V^*\simeq1660\ {\rm nm^3},\\
\mu_P-\mu_D&=\frac{5.318}{3\times11.84}=0.150\ {\rm eV/nm^3}.
\end{align}
The island holds about 73\,000 atoms. Its base is 36.8 nm wide as a pyramid and 27.6 nm wide as the steep shape. With $\Omega=0.02267$ nm$^3$ the drop is 0.0034 eV per atom. These numbers use the grid value $\kappa=0.9942$. Since $V^*\propto\kappa^{-3}$, the converged value $0.9922$ raises $V^*$ by 0.6 per cent, to 1670 nm$^3$ or about 73\,700 atoms, and lowers the drop to 0.149 eV/nm$^3$.

In a test of the theorem, energies built from facet areas and the Fourier elastic energy were equated numerically and differentiated by finite differences. They gave the same $V^*$ and the same drop, 0.1497 eV/nm$^3$. The equal-volume crossing came out at $0.2963V^*$, in agreement with $8/27$.

The drop per atom is small beside $k_BT=0.0776$ eV. For a dilute ideal adatom gas in local equilibrium with each island, the density beside the pyramid exceeds that beside the dome by the factor $\exp(0.00339/0.0776)=1.045$. The driving force is therefore a density difference of about 4.5 per cent.

Equation \eqref{rate} was followed for one dome at $V^*$ and five pyramids at 0.6, 0.7, 0.8, 0.9 and 1.0 $V^*$, until the smallest fell below $0.3V^*$. The dome reached about $2.2V^*$; the pyramids shrank to about 0.3, 0.4, 0.6, 0.7 and 0.8 $V^*$. The energy fell by about 400 eV as material passed from the pyramids to the dome.

\section{Size of the neglected effects}

\paragraph{Finite slope.} The linear theory releases fractions $A_i/w_0$ of 0.249 and 0.586 of the film energy. The second is too large for a small-slope result to be trusted. A crude replacement of each fraction $r$ by $r/(1+r)$, which agrees for small $r$ and stays below one, changes $V^*$ to about 13\,000 nm$^3$ and the drop to 0.076 eV/nm$^3$. This replacement is a guess. As an illustration of the sensitivity, assumed releases of 0.23 and 0.46 of the film energy, which lie between the linear and the replaced values, would put $V^*$ near 5000 nm$^3$ and the drop near 0.10 eV/nm$^3$. The linear estimate of the volume may therefore be too small by a factor of several from this effect alone. Relation \eqref{drop} still holds with the altered coefficients.

\paragraph{Surface and edge energies.} Raising the steep-facet energy by 0.1 eV/nm$^2$ moves $V^*$ to about 2290 nm$^3$ but leaves the drop unchanged, since it equals $\Delta A/3$. Edges add a term $C_iV^{1/3}$. With $x=V^{*1/3}$ and $\Delta C=C_D-C_P$, equal energy requires $\Delta A=\Delta B/x+\Delta C/x^2$, and therefore
\begin{equation}
\mu_D-\mu_P=-\Delta A+\frac{2\Delta B}{3x}+\frac{\Delta C}{3x^2}
=-\frac{\Delta B}{3x}-\frac{2\Delta C}{3x^2}.
\end{equation}
The one-third law then acquires a correction. For an assumed edge energy of 0.3 eV/nm, $V^*$ becomes about 1540 nm$^3$ and the drop 0.146 eV/nm$^3$.

\paragraph{Neighbours and temperature.} In real space the factor $q$ becomes $-1/(2\pi r^3)$ away from the origin. The cross term of two distant islands therefore gives the repulsion $w_0(1+\nu)VV'/(\pi d^3)$ at distance $d$. In this far-field estimate, a neighbour of volume $V^*$ at 100 nm raises $\mu$ by about 0.0009 eV/nm$^3$, less than 1 per cent of the drop; the finite size of the islands adds a correction of several per cent to this shift. In a square array of spacing 100 nm the far-field shifts add to about nine times this value, some 5 per cent of the drop; the part common to both shapes cancels in $\mu_D-\mu_P$. Thermal fluctuations blur the equal-energy point by $k_BT/[\Omega(\mu_P-\mu_D)]\simeq23$ atoms, little beside 73\,000.

\paragraph{The real case.} Ge on Si(001) does form \{105\} pyramids and steeper domes, with bases of tens of nanometres as a rough size, and the model widths fall in this range. The positive $B_P$ of the example comes from setting the shallow-facet energy equal to that of the wetting layer. It changes sign at 5.88 eV/nm$^2$, only 2 per cent lower, and $V^*$ moves from about 2760 to 900 nm$^3$ as this energy goes from 5.9 to 6.1 eV/nm$^2$. Real facet energies depend on strain, and surface stress is left out here, so the example does not establish the condition of part (c) for Ge on Si. Real domes have several facet families, and at 900 K the islands take up silicon, which breaks the assumption of pure Ge. If the misfit is proportional to the Ge fraction and all else is held fixed, $A_i$ scales as its square. At a fraction of 0.60, $V^*$ grows to about 36\,000 nm$^3$ and the drop falls to 0.054 eV/nm$^3$, or 0.0012 eV per atom. A composition difference between the shapes matters as well: between fractions 0.60 and 0.65 the ideal mixing free energy changes by 0.0020 eV per atom, but the mixing chemical potentials, which govern exchange, change by $+0.0062$ eV for Ge and $-0.0104$ eV for Si, several times this reduced drop in magnitude. Even at equal compositions, \eqref{drop} describes only material transferred at that fixed composition. Ge and Si can also exchange separately. Let $x$ be the Ge fraction and $e$ the energy per atom. At a fixed number of atoms, the chemical potential of Ge exceeds the composition-weighted mean by $(1-x)\,\partial e/\partial x$, and that of Si lies below it by $x\,\partial e/\partial x$. With $A_i\propto x^2$ and $B_i$ fixed, $\partial e/\partial x$ differs between dome and pyramid by $-2\Omega\Delta A/x$. At $V^*$ the dome-minus-pyramid difference is then $-\Omega\Delta A[1/3+2(1-x)/x]$ for Ge and $+5\Omega\Delta A/3$ for Si. For $x=0.60$ and the atomic volume of pure Ge these are $-0.0061$ and $+0.0061$ eV (about $-0.0059$ and $+0.0059$ eV if the atomic volume follows the composition): in this model Ge is driven to the dome and Si to the pyramid. The full numerical output follows.

\section*{Computed results}
\begin{verbatim}
misfit strain: 0.040; Poisson ratio: 0.25
Young modulus: 100 GPa = 624.2 eV/nm^3
surface energies layer, shallow, steep: 6.0, 6.0, 6.5 eV/nm^2
slopes pyramid, dome: 0.2000, 0.4714
lattice constant: 0.566 nm
atomic volume: 0.02267 nm^3
temperature: 900 K; kT: 0.0776 eV
misfit stress: 33.288 eV/nm^3
film strain-energy density: 1.3315 eV/nm^3
elastic shape number kappa: 0.9942
real-space / Fourier elastic energy: 0.9980
A pyramid, dome, difference: 0.3309, 0.7800, 0.4491 eV/nm^3
B pyramid, dome, difference: 1.1472, 6.4654, 5.3182 eV/nm^2
V* from direct energies: 1660.7 nm^3
V* from coefficients: 1660.7 nm^3
cube root of V*: 11.842 nm
atoms in island at V*: 73270
base widths pyramid, dome: 36.8, 27.6 nm
common energy at V*: -388.70 eV
mu pyramid, dome at V*: -0.2664, -0.4161 eV/nm^3
drop, direct derivative: 0.14970 eV/nm^3
drop, one-third law: 0.14970 eV/nm^3
drop per atom: 0.00339 eV
adatom-density ratio pyramid/dome: 1.0447
equal-mu volume / V*: 0.29630
negative-B case: shallow gamma 5.8 eV/nm^2, B -0.822 eV/nm^2
negative-B case: mu of 10 nm^3 pyramid -0.5853, dome at V* -0.5144 eV/nm^3
exchange start, dome then pyramids (V/V*): [1.  0.6 0.7 0.8 0.9 1. ]
exchange end, dome then pyramids (V/V*): [2.171 0.297 0.442 0.574 0.698 0.818]
exchange energy change: -407.25 eV
linear relaxed fractions pyramid, dome: 0.249, 0.586
saturating slope estimate: V* 12890 nm^3, drop 0.0756 eV/nm^3
edge energy 0.3 eV/nm: V* 1542 nm^3, drop 0.1459 eV/nm^3
steep gamma +0.1 eV/nm^2: V* 2292 nm^3, drop 0.1497 eV/nm^3
Ge fraction 0.60: V* 35594 nm^3, drop 0.0539 eV/nm^3
mixing free-energy change, Ge 0.60 to 0.65: 0.00198 eV/atom
mu shift from V* neighbour at 100 nm: 0.000880 eV/nm^3
far-field repulsion direct/formula: 1.0089
thermal smearing of V*: 22.9 atoms
drop if conversion waits to 1.5 V*: 0.1875 eV/nm^3
\end{verbatim}
